# Circular transmission-line resistance and its reduction to the linear transfer-length law: a numerical check

```python
# Resistance between a disc contact (radius a) and a concentric outer contact
# (inner radius b = a + s) on a thin conducting film:
#   R = Rs/(2 pi) ln(b/a)
#       + Rk L/(2 pi) [ I0(a/L)/(a I1(a/L)) + K0(b/L)/(b K1(b/L)) ]
# Rs, Rk: sheet resistance in the gap and under metal; rho: contact resistivity;
# L = sqrt(rho/Rk): transfer length. For s, L << m = (a+b)/2 the result becomes
# the linear law R = (Rs s + 2 Rk L)/(2 pi m).
# Lengths in the worked example are in micrometres, rho in ohm um^2.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.special import i0e, i1e, k0e, k1e, eval_legendre

PI = np.pi


def disc_contact(a, Rk, rho):
    L = np.sqrt(rho / Rk)
    return Rk * L / (2 * PI * a) * i0e(a / L) / i1e(a / L)


def outer_contact(b, Rk, rho, c=None):
    """Outer contact, unbounded or ending at radius c (scaled Bessel functions)."""
    L = np.sqrt(rho / Rk)
    x = b / L
    if c is None:
        ratio = k0e(x) / k1e(x)
    else:
        y = c / L
        damp = np.exp(-2 * (y - x))
        ratio = ((k0e(x) * i1e(y) + i0e(x) * k1e(y) * damp)
                 / (k1e(x) * i1e(y) - i1e(x) * k1e(y) * damp))
    return Rk * L / (2 * PI * b) * ratio


def circular_resistance(a, b, Rs, Rk, rho, c=None):
    return (Rs * np.log(b / a) / (2 * PI) + disc_contact(a, Rk, rho)
            + outer_contact(b, Rk, rho, c))


def ladder_resistance(width, a, b, c, h, Rs, Rk, rho):
    """Kirchhoff solution with cells of length h; width(r) is the current width."""
    n = int(round(c / h))
    r = (np.arange(n) + 0.5) * h
    inner, outer = r < a, r > b
    metal = inner | outer
    sheet = np.where(metal, Rk, Rs)
    lateral = width(np.arange(1, n) * h) / (0.5 * h * (sheet[1:] + sheet[:-1]))
    vertical = np.where(metal, width(r) * h / rho, 0.0)
    diagonal = vertical.copy()
    diagonal[:-1] += lateral
    diagonal[1:] += lateral
    bands = np.zeros((3, n))
    bands[0, 1:] = -lateral
    bands[1] = diagonal
    bands[2, :-1] = -lateral
    potential = solve_banded((1, 1), bands, vertical * inner)
    return 1 / np.sum(vertical * inner * (1 - potential))


def circle(r):
    return 2 * PI * r


# Full circular formula against the ladder, with unequal sheet resistances
R_ladder = ladder_resistance(circle, 2.0, 3.0, 4.0, 0.002, 1.0, 1.7, 1.2)
R_formula = circular_resistance(2.0, 3.0, 1.0, 1.7, 1.2, c=4.0)
ring_deviation = abs(R_ladder / R_formula - 1)
assert ring_deviation < 1e-5
R_ladder = ladder_resistance(circle, 2.0, 3.0, 18.0, 0.002, 1.0, 1.7, 1.2)
assert abs(R_ladder / circular_resistance(2.0, 3.0, 1.0, 1.7, 1.2) - 1) < 1e-5

# Straight strips: ladder of constant width against the linear law
R_strip = ladder_resistance(lambda r: 5.0 + 0 * r, 15.0, 17.0, 32.0, 0.005,
                            1.0, 1.7, 1.2)
assert abs(R_strip / ((2.0 + 2 * np.sqrt(1.7 * 1.2)) / 5.0) - 1) < 1e-5

# Ring of finite width at large radius, and small disc
ring_factor = outer_contact(2000., 1., 1., c=2001.) * 2 * PI * 2000.
assert abs(ring_factor * np.tanh(1.0) - 1) < 1e-3
spreading = disc_contact(0.05, 1.7, 1.7) - 1.7 / (PI * 0.05**2)
assert abs(spreading / (1.7 / (8 * PI)) - 1) < 1e-3

# Large-radius corrections, coefficients extracted from the full formula
s0, L0, k0 = 3.0, 1.0, 1.7
m0 = 300.0
R0 = circular_resistance(m0 - s0 / 2, m0 + s0 / 2, 1.0, k0, k0 * L0**2)
second_order = (2 * PI * m0 * R0 - s0 - 2 * k0 * L0) * m0**2
expected = s0**3 / 12 + k0 * (s0**2 * L0 / 2 + s0 * L0**2 + 0.75 * L0**3)
assert abs(second_order / expected - 1) < 1e-3
a0 = 1e5
R0 = circular_resistance(a0, a0 + s0, 1.0, k0, k0 * L0**2)
first_order = (2 * PI * a0 * R0 - s0 - 2 * k0 * L0) * a0
assert abs(first_order / -(s0**2 / 2 + k0 * s0 * L0) - 1) < 1e-3

# Contact part compared with the common overall logarithmic factor
aa, bb, LL = 49.0, 51.0, 0.001
contact = disc_contact(aa, 1., LL**2) + outer_contact(bb, 1., LL**2)
common = 2 * LL * np.log(bb / aa) / (2 * PI * (bb - aa))
assert abs((contact / common - 1) / ((bb - aa)**2 / (6 * 50.0**2)) - 1) < 0.01


def anisotropic_ratio(log_ratio, sx, sy):
    """Gap resistance over that of an isotropic film of conductance sqrt(sx sy).
    Ritz solution between equipotential circles, in ln(r) and angle."""
    x, wx = np.polynomial.legendre.leggauss(40)
    theta = 2 * PI * np.arange(32) / 32
    d_log = [np.outer(-np.ones_like(x) / log_ratio, np.ones(32)).ravel()]
    d_ang = [np.zeros(x.size * 32)]
    for n in range(1, 25):
        f = eval_legendre(n + 1, x) - eval_legendre(n - 1, x)
        df = (2 * n + 1) * eval_legendre(n, x) * 2 / log_ratio
        for q in range(6):
            d_log.append(np.outer(df, np.cos(2 * q * theta)).ravel())
            d_ang.append(np.outer(f, -2 * q * np.sin(2 * q * theta)).ravel())
    d_log, d_ang = np.array(d_log), np.array(d_ang)
    weight = np.outer(wx * log_ratio / 2, np.full(32, 2 * PI / 32)).ravel()
    angle = np.tile(theta, x.size)
    mean, half = (sx + sy) / 2, (sx - sy) / 2
    s_rr = weight * (mean + half * np.cos(2 * angle))
    s_tt = weight * (mean - half * np.cos(2 * angle))
    s_rt = -weight * half * np.sin(2 * angle)
    cross = (d_log * s_rt) @ d_ang.T
    energy = (d_log * s_rr) @ d_log.T + cross + cross.T + (d_ang * s_tt) @ d_ang.T
    conductance = energy[0, 0] - energy[0, 1:] @ np.linalg.solve(
        energy[1:, 1:], energy[1:, 0])
    return 2 * PI * np.sqrt(sx * sy) / (log_ratio * conductance)


# Narrow gap: angular mean conductance; wide gap: increment set by sqrt(sx sy)
assert abs(anisotropic_ratio(0.01, 2., 1.) / (np.sqrt(2.) / 1.5) - 1) < 1e-3
increment = 4 * anisotropic_ratio(4., 2., 1.) - 3 * anisotropic_ratio(3., 2., 1.)
assert abs(increment - 1) < 2e-3

# Worked example: thin p-type tellurium film, rough typical parameters
density_cm3, thickness_nm, mobility = 1e18, 10.0, 50.0
rho_cm2 = 1e-4
sheet_density = density_cm3 * thickness_nm * 1e-7
Rs = 1 / (const.e * sheet_density * mobility)
rho = rho_cm2 * 1e8
L = np.sqrt(rho / Rs)
a = 50.0
gaps = np.array([5., 10., 15., 20., 25.])
b = a + gaps
m = a + gaps / 2
R = circular_resistance(a, b, Rs, Rs, rho)
R_nominal = Rs * (gaps + 2 * L) / (2 * PI * a)
R_mean = Rs * (gaps + 2 * L) / (2 * PI * m)
R_check = ladder_resistance(circle, a, b[0], b[0] + 10, 0.01, Rs, Rs, rho)
assert abs(R_check / R[0] - 1) < 1e-4


def line_fit(width, resistance):
    slope, intercept = np.polyfit(gaps, width * resistance, 1)
    return slope, intercept / (2 * slope)


def log_fit(resistance):
    columns = np.column_stack([np.log(b / a), 1 / a + 1 / b]) / (2 * PI)
    sheet, product = np.linalg.lstsq(columns, resistance, rcond=None)[0]
    return sheet, product / sheet


fits = {"width 2 pi a": line_fit(2 * PI * a, R),
        "width 2 pi m": line_fit(2 * PI * m, R),
        "common log factor": line_fit(2 * PI * gaps / np.log(b / a), R),
        "logarithmic formula": log_fit(R)}
errors = {name: abs(fit[1] / L - 1) for name, fit in fits.items()}
assert errors["width 2 pi a"] > errors["width 2 pi m"]
assert errors["width 2 pi m"] > errors["common log factor"]
assert errors["common log factor"] < 0.05
assert errors["logarithmic formula"] < 0.01

# Radii at which the linear laws shift 2L by 10 percent at the largest gap
s = gaps[-1]
coefficient = s**3 / 12 + s**2 * L / 2 + s * L**2 + 0.75 * L**3
m_needed = np.sqrt(coefficient / (0.2 * L))
a_needed = (s**2 / 2 + s * L) / (0.2 * L)
R_test = circular_resistance(m_needed - s / 2, m_needed + s / 2, Rs, Rs, rho)
shift_m = (2 * PI * m_needed * R_test / Rs - s - 2 * L) / (2 * L)
R_test = circular_resistance(a_needed, a_needed + s, Rs, Rs, rho)
shift_a = (2 * PI * a_needed * R_test / Rs - s - 2 * L) / (2 * L)
assert abs(shift_m / 0.1 - 1) < 0.05 and abs(shift_a / -0.1 - 1) < 0.05

# Sizes of neglected effects
gap_error = 0.1
L_gap_error = log_fit(circular_resistance(a, b - gap_error, Rs, Rs, rho))[1]
aniso = [anisotropic_ratio(np.log(edge / a), 2.0, 1.0) for edge in (b[0], b[-1])]
T, bias = 300.0, 0.05
thermal_voltage = const.k * T / const.e
current = bias / R[0]
contact_drop = current * disc_contact(a, Rs, rho)
u = contact_drop / thermal_voltage
nonlinearity = abs(u / np.expm1(u) - 1)
oxide_nm, oxide_eps, oxide_kappa = 90.0, 3.9, 1.4
oxide_cap = oxide_eps * const.epsilon_0 / (oxide_nm * 1e-9)
gating = oxide_cap * bias / 2 / (const.e * sheet_density * 1e4)
richardson = 4 * PI * const.e * const.m_e * const.k**2 / const.h**3
barrier = thermal_voltage * np.log(rho_cm2 * 1e-4 * const.e * richardson * T / const.k)
T_hot = T + 10
rho_ratio = T / T_hot * np.exp(barrier * const.e / const.k * (1 / T_hot - 1 / T))
L_hot = L * np.sqrt(rho_ratio / (T_hot / T)**1.5)
vertical_spread = (thickness_nm * 1e-3)**2 / (3 * L**2)
metal_sheet, probe_radius = 1.0, 5.0
metal_R = metal_sheet * np.log(a / probe_radius) / (2 * PI)
contact_R = disc_contact(a, Rs, rho) + outer_contact(b[0], Rs, rho)
heat_flux = Rs * (current / (2 * PI * a * 1e-6))**2
heating = heat_flux * oxide_nm * 1e-9 / oxide_kappa

print(f"ladder vs formula, finite ring, relative deviation: {ring_deviation:.1e}")
print(f"input hole density: {density_cm3:.1e} cm^-3")
print(f"input film thickness: {thickness_nm:.0f} nm")
print(f"input hole mobility: {mobility:.0f} cm2/Vs")
print(f"input contact resistivity: {rho_cm2:.1e} ohm cm2")
print(f"input disc radius a: {a:.0f} um")
print(f"sheet hole density: {sheet_density:.2e} cm^-2")
print(f"sheet resistance: {Rs / 1e3:.2f} kohm per square")
print(f"transfer length L: {L:.4f} um; 2L: {2 * L:.4f} um")
print(f"a/L: {a / L:.1f}")
print(f"I0/I1 at a/L: {i0e(a / L) / i1e(a / L):.5f}")
print(f"K0/K1 at b/L, 5 um gap: {k0e(b[0] / L) / k1e(b[0] / L):.5f}")
print(f"gap part of R, 5 um gap: {Rs * np.log(b[0] / a) / (2 * PI):.1f} ohm")
print(f"disc contact part: {disc_contact(a, Rs, rho):.2f} ohm")
print(f"outer contact part, 5 um gap: {outer_contact(b[0], Rs, rho):.2f} ohm")
print(f"ladder R, 5 um gap: {R_check:.1f} ohm")
print("gap um | R full | linear 2 pi a | linear 2 pi m (ohm)")
for row in zip(gaps, R, R_nominal, R_mean):
    print("{:4.0f} | {:.1f} | {:.1f} | {:.1f}".format(*row))
print(f"error of R at 25 um, width 2 pi a: {100 * (R_nominal[-1] / R[-1] - 1):.2f} %")
print(f"error of R at 25 um, width 2 pi m: {100 * (R_mean[-1] / R[-1] - 1):.2f} %")
for name, fit in fits.items():
    print(f"fit, {name}: Rs {fit[0] / 1e3:.2f} kohm/sq, L {fit[1]:.4f} um")
print(f"m for 10 % shift of 2L, 25 um gap, width 2 pi m: {m_needed:.0f} um")
print(f"a for 10 % shift of 2L, 25 um gap, width 2 pi a: {a_needed:.0f} um")
print(f"gaps all {gap_error:.1f} um too narrow: fitted L {L_gap_error:.4f} um")
print("aligned film, conductivity ratio 2, gap R / isotropic R:")
print(f"  5 um gap {aniso[0]:.4f}, 25 um gap {aniso[1]:.4f}")
print(f"test bias: {bias * 1e3:.0f} mV; temperature: {T:.0f} K")
print(f"current, 5 um gap: {current * 1e6:.2f} uA")
print(f"disc contact voltage: {contact_drop * 1e3:.2f} mV")
print(f"thermal voltage: {thermal_voltage * 1e3:.2f} mV")
print(f"exponential contact, change of local chord resistance at disc edge: {100 * nonlinearity:.1f} %")
print(f"input SiO2: {oxide_nm:.0f} nm, eps {oxide_eps}, {oxide_kappa} W/(m K)")
print(f"substrate gating, change of hole density: {100 * gating:.2f} %")
print(f"thermionic barrier equivalent to rho: {barrier:.3f} eV")
print(f"L at {T_hot:.0f} K, thermionic, mobility as T^-1.5, ignoring strong depletion under metal: {L_hot:.4f} um")
print(f"vertical spreading, relative change of rho: {100 * vertical_spread:.3f} %")
print(f"input metal: {metal_sheet:.0f} ohm/sq, probe radius {probe_radius:.0f} um")
print(f"metal resistance / contact resistance: {100 * metal_R / contact_R:.2f} %")
print(f"self-heating across oxide at disc edge, film heat only, without interface heat: {heating:.1e} K")
print("finished without a failed check")
```

Output:

```
ladder vs formula, finite ring, relative deviation: 6.1e-07
input hole density: 1.0e+18 cm^-3
input film thickness: 10 nm
input hole mobility: 50 cm2/Vs
input contact resistivity: 1.0e-04 ohm cm2
input disc radius a: 50 um
sheet hole density: 1.00e+12 cm^-2
sheet resistance: 124.83 kohm per square
transfer length L: 0.2830 um; 2L: 0.5661 um
a/L: 176.7
I0/I1 at a/L: 1.00284
K0/K1 at b/L, 5 um gap: 0.99744
gap part of R, 5 um gap: 1893.6 ohm
disc contact part: 112.78 ohm
outer contact part, 5 um gap: 101.98 ohm
ladder R, 5 um gap: 2108.4 ohm
gap um | R full | linear 2 pi a | linear 2 pi m (ohm)
   5 | 2108.3 | 2211.7 | 2106.3
  10 | 3828.5 | 4198.4 | 3816.7
  15 | 5411.6 | 6185.1 | 5378.4
  20 | 6877.8 | 8171.9 | 6809.9
  25 | 8243.1 | 10158.6 | 8126.9
error of R at 25 um, width 2 pi a: 23.24 %
error of R at 25 um, width 2 pi m: -1.41 %
fit, width 2 pi a: Rs 96.25 kohm/sq, L 1.1395 um
fit, width 2 pi m: Rs 127.06 kohm/sq, L 0.2157 um
fit, common log factor: Rs 124.93 kohm/sq, L 0.2810 um
fit, logarithmic formula: Rs 124.83 kohm/sq, L 0.2831 um
m for 10 % shift of 2L, 25 um gap, width 2 pi m: 157 um
a for 10 % shift of 2L, 25 um gap, width 2 pi a: 5646 um
gaps all 0.1 um too narrow: fitted L 0.2336 um
aligned film, conductivity ratio 2, gap R / isotropic R:
  5 um gap 0.9430, 25 um gap 0.9457
test bias: 50 mV; temperature: 300 K
current, 5 um gap: 23.72 uA
disc contact voltage: 2.67 mV
thermal voltage: 25.85 mV
exponential contact, change of local chord resistance at disc edge: 5.1 %
input SiO2: 90 nm, eps 3.9, 1.4 W/(m K)
substrate gating, change of hole density: 0.60 %
thermionic barrier equivalent to rho: 0.275 eV
L at 310 K, thermionic, mobility as T^-1.5, ignoring strong depletion under metal: 0.2288 um
vertical spreading, relative change of rho: 0.042 %
input metal: 1 ohm/sq, probe radius 5 um
metal resistance / contact resistance: 0.17 %
self-heating across oxide at disc edge, film heat only, without interface heat: 4.6e-05 K
finished without a failed check
```
